Dear Clara,

Whether your annealed Pt film on Si shows Pt$_2$Si and PtSi one after the other or side by side depends, in the model below, on one length: the thickness that Pt$_2$Si must reach before PtSi can grow next to it. The five problems derive this length and then apply it to your films.

\textbf{Conventions and premises.} The stack is planar, isothermal and ordered Pt / phase 1 / phase 2 / Si, with phase 1 = Pt$_2$Si and phase 2 = PtSi. The thicknesses are $x_1$ and $x_2$, and $c_i$ is the atomic fraction of Si in phase $i$, so $c_1=1/3$ and $c_2=1/2$. All phases share one atomic volume. Pt and Si do not dissolve in each other, and Si is in excess. The flux $j_i$ is the number of Pt atoms crossing unit area of phase $i$ per unit time towards Si, divided by the number of atoms per volume. It is thus a velocity. It is taken in the frame in which the Pt and Si fluxes cancel. Each silicide has so narrow a composition range that $j_i$ is uniform across the layer and $c_i$ may be treated as constant in atom balances. Nuclei of PtSi are available at all times, so that growth kinetics alone decides whether a layer develops.

\section*{Problem 1. The flux through one layer}

Phase $i$ has interdiffusion coefficient $D_i$. In equilibrium with its neighbours, its Pt fraction would be $p_a$ at the Pt-side face and $p_b<p_a$ at the Si-side face. The actual fractions there are $p'$ and $p''$. Each face passes a flux proportional to the departure from equilibrium, with rate constants $k_a$ and $k_b$. Find $j_i$.

\textbf{Solution.} The same flux passes the first face, the interior and the second face:
\begin{equation}
j_i=k_a(p_a-p')=\frac{D_i}{x_i}(p'-p'')=k_b(p''-p_b).
\end{equation}
Solve each equality for its difference in Pt fraction and add the three. The unknown fractions cancel:
\begin{equation}
p_a-p_b=j_i\left(\frac{1}{k_a}+\frac{x_i}{D_i}+\frac{1}{k_b}\right).
\end{equation}
Write $\delta_i=p_a-p_b$ for the equilibrium composition range and $1/\kappa_i=1/k_a+1/k_b$ for the combined interface resistance. Then
\begin{equation}
j_i=\frac{\delta_i D_i}{x_i+L_i},\qquad L_i=\frac{D_i}{\kappa_i}.
\label{flux}
\end{equation}
The barrier length $L_i$ is the layer thickness whose diffusion resistance equals that of the two faces. At zero thickness the flux is finite, $j_i=\delta_i\kappa_i$. This finite value is what makes a critical thickness possible.

\section*{Problem 2. Two layers competing for atoms}

Both silicides are present and Pt remains. Express $dx_1/dt$ and $dx_2/dt$ through $j_1$ and $j_2$.

\textbf{Solution.} Let $y_0$, $y_1$ and $y_2$ be the positions of the Pt/1, 1/2 and 2/Si interfaces, counted towards Si. At a moving interface, the drop in Pt fraction from left to right times the velocity equals the flux on the left minus the flux on the right. No flux runs in pure Pt or pure Si, so
\begin{equation}
c_1\frac{dy_0}{dt}=-j_1,\qquad
(c_2-c_1)\frac{dy_1}{dt}=j_1-j_2,\qquad
(1-c_2)\frac{dy_2}{dt}=j_2.
\label{balance}
\end{equation}
With $x_1=y_1-y_0$ and $x_2=y_2-y_1$, subtraction gives
\begin{equation}
\frac{dx_1}{dt}=\frac{1}{c_2-c_1}\left(\frac{c_2}{c_1}\,j_1-j_2\right),
\label{rate1}
\end{equation}
\begin{equation}
\frac{dx_2}{dt}=\frac{1}{c_2-c_1}\left(\frac{1-c_1}{1-c_2}\,j_2-j_1\right).
\label{rate2}
\end{equation}
The atom budget confirms both rates. Pt stored in the silicides must increase as fast as the film loses it, and likewise for Si:
\begin{equation}
(1-c_1)\frac{dx_1}{dt}+(1-c_2)\frac{dx_2}{dt}=\frac{j_1}{c_1},\qquad
c_1\frac{dx_1}{dt}+c_2\frac{dx_2}{dt}=\frac{j_2}{1-c_2}.
\end{equation}
Solving these two linear equations returns (\ref{rate1}) and (\ref{rate2}).

For your silicides, PtSi shrinks when $j_1/j_2>4/3$, and Pt$_2$Si shrinks when $j_1/j_2<2/3$. Between these ratios both layers grow. A large flux through Pt$_2$Si thus destroys PtSi: the Pt arriving at their common interface converts PtSi into Pt$_2$Si faster than PtSi is renewed at the Si side.

\section*{Problem 3. The critical thickness}

Phase 1 has thickness $x_1$ and phase 2 is about to start from zero thickness. Below which $x_1$ is phase 2 unable to grow? When is this threshold positive?

\textbf{Solution.} At $x_2=0$, equation (\ref{flux}) gives $j_2=\delta_2D_2/L_2$. Setting the bracket in (\ref{rate2}) to zero gives
\begin{equation}
\frac{1-c_1}{1-c_2}\,\frac{\delta_2D_2}{L_2}=\frac{\delta_1D_1}{x_{1c}+L_1},
\end{equation}
and therefore
\begin{equation}
\boxed{\,x_{1c}=\frac{1-c_2}{1-c_1}\,\frac{\delta_1D_1}{\delta_2D_2}\,L_2-L_1\,}
\label{critical}
\end{equation}
This is the Goesele--Tu critical thickness. If the two composition ranges are equal, $\delta_1=\delta_2$, they cancel and leave $x_{1c}=(1-c_2)D_1L_2/[(1-c_1)D_2]-L_1$.

For $x_1<x_{1c}$, the flux $j_1$ is larger than at the threshold. A layer of phase 2 with $x_2>0$ carries less flux than one of zero thickness, which makes the bracket in (\ref{rate2}) more negative still. Phase 2 therefore shrinks at every thickness, and it cannot leave $x_2=0$.

Inserting $L_i=D_i/\kappa_i$ shows what controls the threshold:
\begin{equation}
x_{1c}=D_1\left[\frac{1-c_2}{1-c_1}\,\frac{\delta_1}{\delta_2\kappa_2}-\frac{1}{\kappa_1}\right].
\label{kappa}
\end{equation}
At fixed $\kappa_2$ the coefficient $D_2$ has dropped out, because a layer of zero thickness has no diffusion resistance. The threshold is positive if
\begin{equation}
\frac{\delta_1\kappa_1}{\delta_2\kappa_2}>\frac{1-c_1}{1-c_2}.
\label{exist}
\end{equation}
The left side is the flux ratio when both layers have zero thickness. If (\ref{exist}) fails, phase 1 does not hold phase 2 back at any positive thickness.

At the threshold itself phase 1 still grows. Substituting $j_1=j_2(1-c_1)/(1-c_2)$ into (\ref{rate1}) gives
\begin{equation}
\frac{dx_1}{dt}=\frac{j_2}{c_1(1-c_2)}=\frac{j_1}{c_1(1-c_1)}>0.
\label{threshold}
\end{equation}
So if Pt remains, $x_1$ passes through $x_{1c}$. Just beyond it the bracket in (\ref{rate2}) is positive at $x_2=0$, and both layers grow together.

\section*{Problem 4. A film of finite thickness}

A Pt film of initial thickness $d$ lies on Si, and its outer surface passes no atoms. While phase 2 is absent, take $\delta_1$ and $L_1$ to be the same as in its presence. For which $d$ do the silicides form one after the other, and how long does each stage last?

\textbf{Solution.} With phase 1 alone, the interface balances are $c_1\,dy_0/dt=-j_1$ on the Pt side and $(1-c_1)\,dy_1/dt=j_1$ on the Si side. Hence
\begin{equation}
\frac{dx_1}{dt}=\frac{j_1}{c_1(1-c_1)},
\end{equation}
which joins smoothly to (\ref{threshold}). When all the Pt is consumed, conservation of Pt gives the thickness $X_1=d/(1-c_1)$. The film runs out before the threshold is passed if
\begin{equation}
d\le d_c=(1-c_1)\,x_{1c}.
\label{film}
\end{equation}
Integrating $dt=dx_1/(dx_1/dt)$ with (\ref{flux}) gives the length of the first stage:
\begin{equation}
t_1=\frac{c_1(1-c_1)}{\delta_1D_1}\left(\frac{X_1^2}{2}+L_1X_1\right).
\label{t1}
\end{equation}

Once the Pt is gone, no atoms enter phase 1 from outside, and its narrow composition range stores none, so $j_1=0$. Equations (\ref{balance}) for the two remaining interfaces then give
\begin{equation}
\frac{dx_1}{dt}=-\frac{j_2}{c_2-c_1},\qquad
\frac{dx_2}{dt}=\frac{1-c_1}{(1-c_2)(c_2-c_1)}\,j_2>0.
\end{equation}
The obstacle to phase 2 has vanished together with the Pt supply. Phase 2 now grows from zero thickness at the expense of phase 1 and ends at $X_2=d/(1-c_2)$. With $\delta_2$ and $L_2$ unchanged, this takes
\begin{equation}
t_2=\frac{(1-c_2)(c_2-c_1)}{(1-c_1)\,\delta_2D_2}\left(\frac{X_2^2}{2}+L_2X_2\right).
\label{t2}
\end{equation}
A film that satisfies (\ref{film}) therefore goes through two single-phase growth stages: first phase 1 grows alone, then phase 2 grows while phase 1 shrinks.

\section*{Problem 5. Pt$_2$Si and PtSi from two Pt films}

Two Pt films, 100 nm and 300 nm thick, are annealed on Si at the same temperature. The kinetic data are assumed parameters of a model system with the compositions of your silicides:

\begin{center}
\begin{tabular}{lccc}
Phase & $D_i$ (nm$^2$/s) & $\delta_i$ & $\kappa_i$ (nm/s)\\
\hline
1, Pt$_2$Si & 1000 & 0.01 & 50\\
2, PtSi & 400 & 0.005 & 5
\end{tabular}
\end{center}

(a) Find the critical thickness and the critical film thickness. (b) Describe the course of reaction in each film. (c) Suppose $\delta_2\kappa_2$ were unknown. What would the two films tell you about it?

\textbf{Solution.} (a) The barrier lengths are $L_1=$ 20.0 nm and $L_2=$ 80.0 nm. At the very start the flux ratio $\delta_1\kappa_1/(\delta_2\kappa_2)$ is 20.0. This exceeds $4/3$, so condition (\ref{exist}) holds and Pt$_2$Si grows first. For these compositions $(1-c_2)/(1-c_1)=3/4$, and (\ref{critical}) gives
\begin{equation}
x_{1c}=\frac{3}{4}\,\frac{\delta_1D_1}{\delta_2D_2}\,L_2-L_1=280\ \mathrm{nm}.
\end{equation}
By (\ref{film}), the critical Pt thickness is $d_c=\frac{2}{3}x_{1c}=$ 187 nm.

(b) The thinner film can form at most $X_1=\frac{3}{2}d=$ 150 nm of Pt$_2$Si, which is below $x_{1c}$. When its Pt runs out, the ratio of $j_1$ to the flux through a PtSi layer of zero thickness is still 2.35, above the limit of $4/3$. PtSi has therefore had no opportunity to grow. By (\ref{t1}), the Pt$_2$Si stage lasts 317 s. PtSi then replaces Pt$_2$Si within a further 2250 s, by (\ref{t2}), and ends with a thickness of 200 nm. The growth is sequential.

The thicker film could supply 450 nm of Pt$_2$Si, more than $x_{1c}$. Equation (\ref{t1}) with $x_{1c}$ in place of $X_1$ puts the passage through the threshold at 996 s. At that moment 113 nm of Pt is still unreacted. From then until the Pt is used up, $j_1/j_2$ stays between $2/3$ and $4/3$: at the upper limit Pt$_2$Si grows while PtSi stands still, which lowers the ratio, and at the lower limit PtSi grows while Pt$_2$Si stands still, which raises it. During this time PtSi therefore grows beside a Pt$_2$Si layer that is itself still growing, in the stack Pt / Pt$_2$Si / PtSi / Si.

(c) Equation (\ref{critical}), solved for the unknown product, reads
\begin{equation}
\delta_2\kappa_2=\frac{1-c_2}{1-c_1}\,\frac{\delta_1D_1}{x_{1c}+L_1}.
\end{equation}
Sequential growth in the thinner film means that $x_{1c}$ is at least 150 nm. Both silicides beside unreacted Pt in the thicker film mean that $x_{1c}$ is less than 450 nm. With $\delta_1D_1$ and $L_1$ known from the growth of Pt$_2$Si alone, the product $\delta_2\kappa_2$ must lie between 0.0160 and 0.0441 nm/s. The value put into the model, 0.0250 nm/s, lies inside this interval. A film of intermediate thickness narrows the interval from one side or the other, according to whether PtSi appears before the Pt is gone.

Yours,

Martin